**Steady atom loss from binding and Eley–Rideal pickup**

The program tests $L=2sr/(s+r)$, where $s$ is the binding probability per impact on an empty site, $r$ the pickup probability on an occupied site, and $L$ the number of atoms lost per impact. A simulation of random impacts on independent sites gives 0.2854 for $s=0.5$ and $r=0.2$, against 0.2857 from the formula. With desorption added, it asserts the corrected formula at two impact rates and shows that the loss then depends on flux. Further assertions cover the bounds on $L$, the transient at two fluxes, and the harmonic mean for a mobile precursor. For a pore of diameter $d$, the program asserts the mean-square axial flight $2d^2/3$ and agreement within 10% between $d/\sqrt{3L}$ and a numerical solution of the wall-to-wall exchange equation. In the oxygen example these two decay lengths are 18.62 and 18.52 nm. The output also sizes neglected effects and shows that, for the chosen barriers, hopping of bound atoms outpaces pickup at a depth of 50 nm and 500 K.

## Program and output

```python
"""
Steady loss of gas atoms on a surface with one binding site per cell.
Result under test:  L = 2 s r / (s + r), independent of the flux, where
  s   = probability that an impact on an empty cell binds the atom
  r   = probability that an impact on an occupied cell removes the bound
        atom as a molecule (Eley-Rideal pickup)
  phi = impacts per cell and second;  theta = occupied fraction of cells
  L   = atoms lost from the gas per impact
Also tested: transient, desorption correction, mobile precursor, and the
decay length d/sqrt(3 L) of the wall flux in a pore of diameter d.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def loss_formula(s, r, k_over_phi=0.0):
    return 2 * s * r / (s + r + k_over_phi)


def simulate(phi, s, r, k_des, sites=20000, burn=100, steps=300):
    """Random impacts on independent sites with exponential waiting times.
    Returns net atoms lost per impact, molecules per impact, coverage."""
    occupied = np.zeros(sites, dtype=bool)
    bound = picked = desorbed = seen = 0
    for step in range(burn + steps):
        wait = rng.exponential(1 / phi, sites)
        leaves = occupied & (rng.random(sites) < -np.expm1(-k_des * wait))
        occupied = occupied & ~leaves
        u = rng.random(sites)
        binds = ~occupied & (u < s)
        reacts = occupied & (u < r)
        if step >= burn:
            seen += occupied.sum()
            bound += binds.sum()
            picked += reacts.sum()
            desorbed += leaves.sum()
        occupied = (occupied | binds) & ~reacts
    hits = sites * steps
    return (bound + picked - desorbed) / hits, picked / hits, seen / hits


# --- random-impact simulation against the formulas ---
s_t, r_t = 0.5, 0.2
mc_loss, mc_mol, mc_cov = simulate(1.0, s_t, r_t, 0.0)
# statistical error is a few 1e-4
assert abs(mc_loss - loss_formula(s_t, r_t)) < 3e-3
assert abs(2 * mc_mol - mc_loss) < 3e-3
assert abs(mc_cov - s_t / (s_t + r_t)) < 5e-3
mc_des = {}
for phi_t in (1.0, 10.0):
    mc_des[phi_t] = simulate(phi_t, s_t, r_t, 1.0)[0]
    assert abs(mc_des[phi_t] - loss_formula(s_t, r_t, 1 / phi_t)) < 3e-3
assert mc_des[10.0] > 1.5 * mc_des[1.0]

# --- bounds, using the stationary vector of the per-impact chain ---
for s_i in (0.001, 0.03, 0.4, 1.0):
    for r_i in (0.002, 0.05, 0.7, 1.0):
        chain = np.array([[1 - s_i, r_i], [s_i, 1 - r_i]])
        system = np.vstack([chain - np.eye(2), np.ones(2)])
        p = np.linalg.lstsq(system, np.array([0, 0, 1.0]), rcond=None)[0]
        loss_i = s_i * p[0] + r_i * p[1]
        low = min(s_i, r_i)
        assert abs(loss_i - loss_formula(s_i, r_i)) < 1e-10
        assert low - 1e-10 <= loss_i <= 2 * low + 1e-10


# --- mobile precursor: explicit sum over successive site visits ---
def precursor(theta, capture=0.02, react=0.005, escape=0.03):
    alive, captured, reacted = 1.0, 0.0, 0.0
    for _ in range(2000):
        captured += alive * (1 - theta) * capture
        reacted += alive * theta * react
        alive *= 1 - (1 - theta) * capture - theta * react - escape
    return captured, reacted


s_pre = precursor(0.0)[0]
r_pre = precursor(1.0)[1]
theta_pre = brentq(lambda x: precursor(x)[0] - precursor(x)[1], 0, 1,
                   xtol=1e-13)
loss_pre = sum(precursor(theta_pre))
assert abs(loss_pre - loss_formula(s_pre, r_pre)) < 1e-9
# coverage is not the simple-site value, so the test is not trivial
assert abs(theta_pre - s_pre / (s_pre + r_pre)) > 0.01


# --- pore: wall-to-wall exchange, lengths in pore diameters ---
def exchange_potential(x):
    """Its second derivative is the density of axial flight lengths."""
    x = np.abs(x)
    return 0.5 * (x - x / (x + np.sqrt(x * x + 1)))


n_ang = 1500
alpha = (np.arange(n_ang) + 0.5) * np.pi / n_ang
azim = (np.arange(n_ang) + 0.5) * np.pi / n_ang - np.pi / 2
A, F = np.meshgrid(alpha, azim, indexing="ij")
weight = np.sin(A) ** 2 * np.cos(F) / np.pi * (np.pi / n_ang) ** 2
flight = np.cos(A) * np.cos(F) / np.sin(A)
mean_sq = np.sum(weight * flight ** 2)
assert abs(np.sum(weight) - 1) < 1e-5
assert abs(mean_sq - 2 / 3) < 1e-5
for x0 in (0.3, 1.0, 3.0):
    e = 1e-4
    slope = (exchange_potential(x0 + e) - exchange_potential(x0 - e)) / (2 * e)
    beyond = np.sum(weight[np.abs(flight) > x0])
    # sharp cut through the angular grid limits the accuracy
    assert abs(beyond - (1 - 2 * slope)) < 1e-3


def pore_profile(loss, length=100.0, n=1000):
    """Wall flux relative to the flux outside, for a long pore."""
    h = length / n
    x = np.arange(n) * h
    V = exchange_potential
    row = (V(x + h) - 2 * V(x) + V(x - h)) / h
    idx = np.abs(np.arange(n)[:, None] - np.arange(n)[None, :])
    from_mouth = 0.5 - (V(x + h) - V(x)) / h
    wall = np.linalg.solve(np.eye(n) - (1 - loss) * row[idx], from_mouth)
    return x + h / 2, wall


def fitted_decay(loss):
    ell = 1 / np.sqrt(3 * loss)
    z, wall = pore_profile(loss)
    logs = np.interp([ell, 2 * ell], z, np.log(wall))
    return ell / (logs[0] - logs[1])


# --- worked example: O atoms in a porous organosilicate film ---
kB, eV = const.k, const.e
torr = const.torr
mass_O = 15.999 * const.atomic_mass
p_O, p_total = 0.010, 1.0           # Torr
T1, T2 = 300.0, 500.0               # K
site_density = 1.0e18               # per m2
s, r = 0.05, 0.002
pore = 2.0                          # nm
depth = 50.0                        # nm


def impact_flux(T):
    return p_O * torr / np.sqrt(2 * np.pi * mass_O * kB * T)


# kinetic flux from a speed integral over the Maxwell distribution
v = np.linspace(0, 12 * np.sqrt(kB * T1 / mass_O), 20001)
boltz = np.exp(-mass_O * v ** 2 / (2 * kB * T1))
dv = v[1] - v[0]
half_norm = (np.sum(boltz) - 0.5 * boltz[0]) * dv
flux_num = p_O * torr / (kB * T1) * np.sum(v * boltz) * dv / (2 * half_norm)
assert abs(flux_num / impact_flux(T1) - 1) < 1e-4

flux = impact_flux(T1)
phi = flux / site_density
theta = s / (s + r)
L = loss_formula(s, r)
tau = 1 / (phi * (s + r))

# transient from a bare surface, at the example flux and at 1/1000 of it
for factor in (1.0, 1e-3):
    rate = phi * factor
    t_unit = tau / factor
    sol = solve_ivp(lambda t, y: rate * (s * (1 - y) - r * y),
                    (0, 20 * t_unit), [0.0], t_eval=[t_unit, 20 * t_unit],
                    rtol=1e-9, atol=1e-12)
    loss_t = s * (1 - sol.y[0]) + r * sol.y[0]
    assert abs(loss_t[0] - (L + (s - L) * np.exp(-1))) < 1e-7
    assert abs(loss_t[1] - L) < 1e-7
loss_at_tau = loss_t[0]

ell = pore / np.sqrt(3 * L)
ell_full = pore * fitted_decay(L)
# diffusion picture ignores the mouth region and rare long flights
assert abs(ell_full / ell - 1) < 0.10
z1, wall1 = pore_profile(L)
rel1 = np.interp(depth / pore, z1, wall1)

# --- neglected effects ---
attempt, E_des, E_hop, E_pick = 1e13, 2.0, 1.2, 0.10   # 1/s, eV, eV, eV


def thermal_rate(E, T):
    return attempt * np.exp(-E * eV / (kB * T))


r2 = r * np.exp(E_pick * eV / kB * (1 / T1 - 1 / T2))
L2 = loss_formula(s, r2)
phi2 = impact_flux(T2) / site_density
z2, wall2 = pore_profile(L2)
rel2 = np.interp(depth / pore, z2, wall2)
des1 = thermal_rate(E_des, T1) / (phi * (s + r))
des2 = thermal_rate(E_des, T2) / (phi2 * (s + r2))
hop1 = thermal_rate(E_hop, T1) / (phi * r)
hop2 = thermal_rate(E_hop, T2) / (phi2 * r2)
L_mixed = 0.5 * (loss_formula(s, 0.001) + loss_formula(s, 0.003))
q_methyl, methyl_density, O_per_methyl = 1e-4, 2e18, 4
methyl_time = methyl_density * O_per_methyl / (flux * q_methyl)
atom_size, gas_diameter = 0.3, 0.35                    # nm
ell_narrow = (pore - atom_size) / np.sqrt(3 * L)
free_path = kB * T1 / (np.sqrt(2) * np.pi * (gas_diameter * 1e-9) ** 2
                       * p_total * torr)

print("TESTS")
print(f"simulation s, r: {s_t}, {r_t}")
print(f"simulated loss: {mc_loss:.4f}; formula {loss_formula(s_t, r_t):.4f}")
print(f"simulated molecules per impact: {mc_mol:.4f}")
print(f"simulated coverage: {mc_cov:.4f}; formula {s_t/(s_t+r_t):.4f}")
for ph in (1.0, 10.0):
    print(f"desorption 1/s, {ph:.0f} impacts/s: simulated {mc_des[ph]:.4f},"
          f" formula {loss_formula(s_t, r_t, 1/ph):.4f}")
print(f"precursor: loss on empty {s_pre:.4f}, on full {r_pre:.4f}")
print(f"precursor: coverage {theta_pre:.4f}, steady loss {loss_pre:.6f}")
print(f"precursor: harmonic mean {loss_formula(s_pre, r_pre):.6f}")
print(f"mean-square axial flight: {mean_sq:.5f} pore diameters squared")
print("EXAMPLE")
print(f"O pressure: {p_O*1e3:.0f} mTorr; total {p_total:.0f} Torr")
print(f"temperature: {T1:.0f} K; pore diameter {pore:.1f} nm")
print(f"s = {s}, r = {r}; sites {site_density*1e-18:.1f} per nm2")
print(f"O flux: {flux*1e-4:.3e} per cm2 s")
print(f"impacts per site: {phi:.3e} per s")
print(f"steady coverage: {theta:.4f}")
print(f"steady loss probability: {L:.3e}")
print(f"molecules per impact: {L/2:.3e}")
print(f"settling time: {tau*1e3:.3f} ms")
print(f"loss probability after one settling time: {loss_at_tau:.4f}")
print(f"decay length, formula: {ell:.2f} nm")
print(f"decay length, exchange equation: {ell_full:.2f} nm")
print(f"wall flux at {depth:.0f} nm / outside flux: {rel1:.4f}")
print(f"settling time at {depth:.0f} nm: {tau/rel1*1e3:.2f} ms")
print("NEGLECTED EFFECTS")
print(f"barriers: desorb {E_des}, hop {E_hop}, pickup {E_pick} eV")
print(f"attempt rate: {attempt:.0e} per s")
print(f"desorption / (phi(s+r)): {des1:.1e} at 300 K, {des2:.1e} at 500 K")
print(f"hop rate / pickup rate: {hop1:.1e} at 300 K, {hop2:.1e} at 500 K")
print(f"same at {depth:.0f} nm: {hop1/rel1:.1e} at 300 K,"
      f" {hop2/rel2:.1e} at 500 K")
print(f"r at 500 K: {r2:.5f}; loss probability {L2:.4f}")
print(f"decay length at 500 K, formula: {pore/np.sqrt(3*L2):.2f} nm")
print(f"wall flux at {depth:.0f} nm / outside, 500 K: {rel2:.2e}")
print(f"half the sites r=0.001, half r=0.003: loss {L_mixed:.3e}")
print(f"methyl reaction probability: {q_methyl:.0e}; / L = {q_methyl/L:.3f}")
print(f"methyl groups: {methyl_density*1e-18:.0f} per nm2,"
      f" {O_per_methyl} O atoms each")
print(f"time to consume methyl at the mouth: {methyl_time:.2f} s")
print(f"decay length, pore narrowed by {atom_size} nm: {ell_narrow:.2f} nm")
print(f"gas molecule diameter: {gas_diameter} nm")
print(f"gas mean free path: {free_path*1e6:.1f} um")
print("every check passed")
```

It prints:

```
TESTS
simulation s, r: 0.5, 0.2
simulated loss: 0.2854; formula 0.2857
simulated molecules per impact: 0.1427
simulated coverage: 0.7142; formula 0.7143
desorption 1/s, 1 impacts/s: simulated 0.1177, formula 0.1176
desorption 1/s, 10 impacts/s: simulated 0.2498, formula 0.2500
precursor: loss on empty 0.4000, on full 0.1429
precursor: coverage 0.8000, steady loss 0.210526
precursor: harmonic mean 0.210526
mean-square axial flight: 0.66667 pore diameters squared
EXAMPLE
O pressure: 10 mTorr; total 1 Torr
temperature: 300 K; pore diameter 2.0 nm
s = 0.05, r = 0.002; sites 1.0 per nm2
O flux: 5.070e+18 per cm2 s
impacts per site: 5.070e+04 per s
steady coverage: 0.9615
steady loss probability: 3.846e-03
molecules per impact: 1.923e-03
settling time: 0.379 ms
loss probability after one settling time: 0.0208
decay length, formula: 18.62 nm
decay length, exchange equation: 18.52 nm
wall flux at 50 nm / outside flux: 0.0606
settling time at 50 nm: 6.26 ms
NEGLECTED EFFECTS
barriers: desorb 2.0, hop 1.2, pickup 0.1 eV
attempt rate: 1e+13 per s
desorption / (phi(s+r)): 9.6e-25 at 300 K, 3.0e-11 at 500 K
hop rate / pickup rate: 6.8e-10 at 300 K, 2.2e-02 at 500 K
same at 50 nm: 1.1e-08 at 300 K, 5.1e+00 at 500 K
r at 500 K: 0.00940; loss probability 0.0158
decay length at 500 K, formula: 9.18 nm
wall flux at 50 nm / outside, 500 K: 4.27e-03
half the sites r=0.001, half r=0.003: loss 3.811e-03
methyl reaction probability: 1e-04; / L = 0.026
methyl groups: 2 per nm2, 4 O atoms each
time to consume methyl at the mouth: 1.58 s
decay length, pore narrowed by 0.3 nm: 15.83 nm
gas molecule diameter: 0.35 nm
gas mean free path: 57.1 um
every check passed
```
